# Dividing Devices Between Two Stress Levels for Lifetime Extrapolation

## The problem

Devices that should last for decades can be tested at raised stress, where they fail much sooner, and the result is extrapolated to the stress of use. Let $t$ be the lifetime of a device, $y=\ln t$ with $t$ in seconds, and $x$ the stress. The following is assumed.

1. The mean log lifetime is linear in stress, $\mu(x)=a+bx$, with $a$ and $b$ unknown.
2. Tests are made at two fixed levels, $x_L<x_H$, on $n_L$ and $n_H$ devices. The total $N=n_L+n_H$ is fixed, and each level receives at least one device.
3. Every device is run to failure, and the lifetimes are independent.
4. The variance of $y$ has the same finite value $\sigma^2$ at both levels.
5. The stress of use, $x_U$, lies below both test levels.

A straight line is fitted to all values of $y$ by least squares and read at $x_U$. This gives the prediction $\hat\mu_U$ of the mean log lifetime in use. Which division of the $N$ devices makes the variance of $\hat\mu_U$ smallest, and which level then receives more devices?

As a numerical case, take a thermal SiO2 gate oxide 7 nm thick at 125 °C, with the electric field as the stress. The tests are made at 9 and 11 MV/cm, use is at 5 MV/cm, and there are 50 devices. The mean of $\ln t$ falls by 3 for each MV/cm, and $e^{\mu}$ is 30 s at 11 MV/cm. The breakdown times follow a Weibull law with shape parameter 4 at both levels. These are rough typical values.

## A first estimate by scaling

Picture the fitted line as a rigid rod held at two points, the measured means at $x_L$ and $x_H$. If the low point is moved by $\delta$ while the high point stays fixed, the rod turns about the high point. By similar triangles its end at $x_U$ moves by

$$\delta\,\frac{x_H-x_U}{x_H-x_L}=\delta\,\frac{11-5}{11-9}=3\delta .$$

If the high point is moved instead, the rod turns about the low point, and the end moves in the opposite direction by

$$\delta\,\frac{x_L-x_U}{x_H-x_L}=\delta\,\frac{9-5}{11-9}=2\delta .$$

An error at the low level is therefore amplified more, because its lever arm is longer. The mean of $n$ devices has variance $\sigma^2/n$, so the two levels contribute $9\sigma^2/n_L$ and $4\sigma^2/n_H$ to the variance of the prediction.

A plausible guess is that a good plan makes the two contributions equal, so that neither dominates. Then $n_L:n_H=9:4$, and the low level receives the fraction $9/13=0.69$ of the devices. The estimated variance is

$$\frac{\sigma^2}{N}\left(9\cdot\frac{13}{9}+4\cdot\frac{13}{4}\right)=\frac{26\,\sigma^2}{N}.$$

The lever arms in this estimate are sound. The rule of equal contributions is a guess, which the exact solution has to judge.

## The exact solution

**The prediction as a weighted sum.** Let $\bar y_L$ and $\bar y_H$ be the two sample means. For a trial line with value $\ell_i$ at level $i$, the sum of squares at that level is

$$\sum_{k}(y_{ik}-\ell_i)^2=\sum_k (y_{ik}-\bar y_i)^2+n_i(\bar y_i-\ell_i)^2 .$$

The cross term vanishes because the deviations from a sample mean add up to zero. The first sum on the right does not depend on the line. The second term can be made zero at both levels at once, since a line can pass through any two points with different $x$. The least-squares line therefore passes through both sample means, whatever $n_L$ and $n_H$ are. Its value at $x_U$ is

$$\hat\mu_U=w_L\bar y_L+w_H\bar y_H,\qquad w_L=\frac{x_H-x_U}{x_H-x_L},\qquad w_H=-\frac{x_L-x_U}{x_H-x_L}.$$

The weights add up to 1. They also satisfy $w_Lx_L+w_Hx_H=x_U$, so the expected value of $\hat\mu_U$ is $a+bx_U$: the prediction is unbiased if the mean is truly linear in $x$. In the example $w_L=3$ and $w_H=-2$, which are the lever arms found above.

**The variance.** The two means are independent, so their variances add with squared weights, and the minus sign of $w_H$ drops out:

$$V=\operatorname{Var}\hat\mu_U=\frac{w_L^2\sigma^2}{n_L}+\frac{w_H^2\sigma^2}{n_H}.$$

Only a finite variance has been used, not the shape of the lifetime distribution. If the lifetime of one future device is to be predicted instead of the mean, its own scatter adds a term that does not depend on the division, so the best division is the same.

**The minimum.** It costs nothing to allow different standard deviations $\sigma_L$ and $\sigma_H$ for the moment. Write $A=|w_L|\sigma_L$, $B=|w_H|\sigma_H$ and $p=n_L/N$, and treat $p$ as a real number between 0 and 1. Then

$$NV=\frac{A^2}{p}+\frac{B^2}{1-p}.$$

Subtract $(A+B)^2$ and bring everything over the denominator $p(1-p)$. The numerator becomes

$$A^2(1-p)+B^2p-(A+B)^2p(1-p).$$

The coefficient of $p$ is $-A^2+B^2-(A+B)^2=-2A(A+B)$, and that of $p^2$ is $(A+B)^2$. The numerator is thus $A^2-2A(A+B)p+(A+B)^2p^2$, a perfect square, and

$$NV=(A+B)^2+\frac{\left[A-(A+B)p\right]^2}{p(1-p)} .$$

The last term is never negative, and it vanishes at one value of $p$ only. The global minimum is therefore at

$$p^*=\frac{A}{A+B},\qquad \frac{n_L}{n_H}=\frac{A}{B}=\frac{|w_L|\sigma_L}{|w_H|\sigma_H}.$$

Now restore equal variances and define

$$\xi=\frac{|w_H|}{|w_L|}=\frac{x_L-x_U}{x_H-x_U}.$$

Since $x_U<x_L<x_H$, this ratio lies between 0 and 1. Furthermore

$$1-\xi=\frac{x_H-x_L}{x_H-x_U}=\frac1{w_L},$$

so $w_L=1/(1-\xi)$ and $|w_H|=\xi/(1-\xi)$. The answer is

$$\boxed{\;\frac{n_L}{N}=\frac{1}{1+\xi}>\frac12,\qquad V_{\min}=\frac{\sigma^2}{N}\left(\frac{1+\xi}{1-\xi}\right)^2\;}$$

The lower stress needs more devices, in the ratio $n_L/n_H=1/\xi$, because its mean enters the prediction with the larger weight.

**The cost of another division.** Dividing the identity for $NV$ by $(A+B)^2$ gives

$$\frac{V}{V_{\min}}=1+\frac{(p-p^*)^2}{p(1-p)} .$$

Near the optimum the excess is quadratic in the error of $p$, so small errors cost little. When $\xi$ is small, however, $p^*$ lies close to 1, and the excess rises steeply if too few devices are left at the high level.

**Whole devices.** Let $f(n)=1/n+\xi^2/(N-n)$, which is proportional to $V$ for $n_L=n$. Compare a division $n_L=k<N-k$ with its mirror image:

$$f(k)-f(N-k)=(1-\xi^2)\left(\frac1k-\frac1{N-k}\right)>0 .$$

A minority at the low level is thus never the best choice. For odd $N$ an equal division is impossible, so the low level has a strict majority. For even $N=2m$, with $m>1$, one asks whether moving one device from the high to the low level improves on equality. In general

$$f(n)-f(n+1)=\frac{1}{n(n+1)}-\frac{\xi^2}{(N-n)(N-n-1)},$$

which falls as $n$ grows. If the first step away from equality does not help, no later step does. At $n=m$ the difference is positive if

$$\xi^2<\frac{m-1}{m+1}=\frac{N-2}{N+2}.$$

Under this condition the majority is strict. If the two sides are equal, the equal division ties with $m+1$ devices at the low level; if $\xi^2$ is larger, the equal division is best. For $N=2$ there is no choice. With $N=50$ the bound is $48/52=0.92$, far above the $\xi^2=0.44$ of the example.

**Two limits.** When $x_U$ approaches $x_L$, $\xi\to0$ and nearly all devices go to the low level. For real-valued allocations the variance tends to $\sigma^2/N$, that of a direct measurement with all devices. With whole devices one must remain at the high level, and the limit is $\sigma^2/(N-1)$. When the two levels are close together compared with their distance from use, $\xi\to1$. The lever arms become nearly equal, the division tends to one half each, and

$$V_{\min}\to\frac{4\sigma^2}{N}\left(\frac{x_H-x_U}{x_H-x_L}\right)^2,$$

which grows without bound as the levels merge.

**Where the conclusion changes.** The ratio $n_L/n_H=|w_L|/|w_H|=|x_H-x_U|/|x_L-x_U|$ holds for any position of $x_U$ other than on a test level, since only the sizes of the weights enter. The test level nearer to use receives more devices. For use between the levels this may be either one, and for use above both it is the high level.

Equal variance matters too. For use below both levels, $n_L/n_H=\sigma_L/(\xi\sigma_H)$, so the low level needs more devices only if $\sigma_L>\xi\sigma_H$. With the fields of the example and $\sigma_L=\sigma_H/2$, the ratio is $0.5/0.667=0.75$, and the low level receives only 43 % of the devices.

The quantity held fixed matters as well. Suppose that a device costs $c_L$ or $c_H$ and the total cost is fixed instead of $N$. With the expenditures $m_i=c_in_i$ as variables, the variance is $w_L^2c_L\sigma^2/m_L+w_H^2c_H\sigma^2/m_H$. This has the form already minimised, with $A=|w_L|\sigma\sqrt{c_L}$ and $B=|w_H|\sigma\sqrt{c_H}$. Hence $m_L/m_H=A/B$, and

$$\frac{n_L}{n_H}=\frac1\xi\sqrt{\frac{c_H}{c_L}} .$$

The low level keeps its majority only while $c_L/c_H<1/\xi^2$, which is 2.25 here. If devices are tested one after another and tester time is the cost, $c_L/c_H$ is the ratio of mean lifetimes, $e^{3\cdot2}\approx403$. Then $n_L/n_H\approx1.5/20=0.075$, and the majority is reversed. The boxed result applies when the number of devices is the limit, for instance when all are stressed in parallel.

## The oxide in numbers

The Weibull law says that a device survives to time $t$ with probability $\exp[-(t/\eta)^\beta]$, where $\eta$ is the scale and $\beta$ the shape. The variable $u=(t/\eta)^\beta$ then has the density $e^{-u}$, and $\ln t=\ln\eta+(\ln u)/\beta$. Since the mean of $u^s=e^{s\ln u}$ is $\Gamma(1+s)$, the mean and variance of $\ln u$ are the first and second derivatives of $\ln\Gamma(1+s)$ at $s=0$. These are $-\gamma_E$, with Euler's constant $\gamma_E=0.577$, and $\pi^2/6$. Hence

$$\sigma=\frac{\pi}{\beta\sqrt6}=\frac{\pi}{4\sqrt6}=0.321 .$$

The fields give $\xi=4/6=0.667$, so $n_L/N=1/1.667=0.60$: 30 devices at 9 MV/cm and 20 at 11 MV/cm. The standard error of the predicted mean log lifetime is

$$\frac{\sigma}{\sqrt N}\,\frac{1+\xi}{1-\xi}=\frac{0.321}{\sqrt{50}}\times5=0.227 .$$

The lifetime $e^\mu$ is $30\,e^{6}=1.21\times10^4$ s at 9 MV/cm and $30\,e^{18}=1.97\times10^9$ s, or 62 years, at 5 MV/cm. One standard error is a factor $e^{0.227}=1.25$ in this lifetime, which corresponds to a range from about 50 to 78 years.

The cost formula gives an excess variance of $0.1^2/0.25=4\,\%$ for the equal division 25/25, and of $0.2^2/0.24=17\,\%$ for the reversed division 20/30, both relative to the best one. As a test, Weibull breakdown times were drawn for 200,000 repetitions of each experiment and fitted by least squares. The variances of the prediction were 0.05136, 0.05342 and 0.06007 for the best, equal and reversed divisions. The formula gives 0.05140, 0.05346 and 0.05997, so the two agree within 0.2 %.

## Comparison of the estimate with the solution

The scaling estimate finds the right direction but goes too far: it puts 69 % of the devices at the low level, where the optimum is 60 %. It made the contributions $w_i^2\sigma^2/n_i$ equal. What must be equal at a minimum is the gain from one more device, which for large samples is the derivative $w_i^2\sigma^2/n_i^2$. This makes $n_i$ proportional to $|w_i|$ and not to $w_i^2$.

The estimated variance $26\sigma^2/N$ compares with the minimum $25\sigma^2/N$. It is 4 % too large, and the standard error 2 % too large. This is the same loss as for the equal division, and the agreement is general. Equal contributions mean $p=1/(1+\xi^2)$, for which

$$\frac1p+\frac{\xi^2}{1-p}=(1+\xi^2)+(1+\xi^2)=2(1+\xi^2).$$

The equal division, $p=\tfrac12$, gives $2+2\xi^2$, the same value. With real-valued allocations, the guess therefore gains nothing over ignoring the lever arms altogether. It errs to one side of the optimum and the equal division to the other.

## What a real oxide changes

For an oxide of this thickness, a field slope of about 3 per MV/cm and a Weibull shape of about 4 are of the usual size; thinner oxides have smaller shape parameters and thus more scatter. A tunnelling estimate with a 3.1 eV barrier, an oxide mass of 0.42 electron masses and a free-electron emitter gives 0.050 A/cm2 at 11 MV/cm. Over 30 s this is 1.5 C/cm2, a plausible charge to breakdown. The estimate is good to an order of magnitude only: an oxide mass of 0.5 gives 0.006 A/cm2, a barrier of 3.2 or 3.0 eV gives 0.017 or 0.15 A/cm2, and image-force lowering of the same barrier gives 0.2 to 0.6 A/cm2. The assumption most open to doubt is the linear field law, which is extended from a range of 2 MV/cm over a further 4 MV/cm. Suppose that $\mu$ is in truth linear in $\ln E$, a power law, or in $1/E$, and agrees with the example at both test fields. The true $\mu$ at 5 MV/cm is then higher than predicted by 5.6 or 14.4. These are factors of about 260 and $2\times10^6$ in lifetime, against 1.25 for the standard error.

No division of the devices removes this error, since the expected value of $w_L\bar y_L+w_H\bar y_H$ does not contain $n_L$ or $n_H$. Nor can the data reveal it, because a line passes through two means under any law. A third level is needed to see curvature. With equal variances the majority at the low level does survive: in the coordinates $\ln E$ and $-1/E$, which both increase with field, the order of the levels is unchanged and $\xi$ stays between 0 and 1. The best fractions are 57 % and 55 %.

Thickness scatter breaks the assumption of equal variance. At fixed oxide voltage, a device thicker by 1 % has a field lower by 1 %, which raises $\ln t$ by $3\times9\times0.01=0.27$ at the low level and by 0.33 at the high level. With an independent scatter of 1 % (standard deviation), adding variances gives

$$\sigma_L=\sqrt{0.321^2+0.27^2}=0.42,\qquad \sigma_H=\sqrt{0.321^2+0.33^2}=0.46 .$$

The best low-level fraction falls to 58 %, about 29 devices. The standard error rises to $(3\times0.42+2\times0.46)/\sqrt{50}=0.31$, so the precision suffers far more than the division.

Errors common to all devices at one level are multiplied by the same weights and are not averaged away. With an assumed activation energy of 0.7 eV, a low-level test run 1 K too hot shortens $\ln t$ there by 0.051 and lowers the prediction by $3\times0.051=0.15$, half of the standard error just found. A series resistance of 1000 ohm with a device area of $10^{-4}$ cm2 takes 5 mV from the oxide at the high level, if the current is 0.050 A/cm2; the drop and the error below scale roughly with this uncertain current. The life measured there is then slightly too long and, through the negative weight, the prediction is too low by 0.04.

The assumption of complete samples requires a long enough test. After 8 h at 9 MV/cm the expected number of survivors among 30 devices is $5\times10^{-7}$ without thickness scatter, but about 0.3 with the normally distributed scatter of 1 %, because the thickest devices live much longer. After 24 h it is below $10^{-6}$ even with this scatter. If the test were stopped while any device survived, the sample mean would not be available, and the division would have to be derived anew.

Finally, 62 years is not the time for which a product can be trusted. The time by which a fraction $q=10^{-4}$ of devices of the same area has failed follows from $u=-\ln(1-q)\approx q$. It lies at

$$\ln t_q-\mu=\frac{\ln q+\gamma_E}{\beta}=\frac{-9.21+0.58}{4}=-2.16$$

relative to the mean log lifetime. This is a factor of 0.115, or about 7 years, if the linear field law holds and the shape parameter is known and remains 4 at the field of use. The thickness scatter of 1 % would shorten this time by about 5 %. Most of the values used here are listed in the numerical output below.

## Computed values

```
Use, low, high field: 5.0, 9.0, 11.0 MV/cm
Oxide thickness: 7.0 nm; temperature: 398.15 K
Slope of ln life: 3.0 per MV/cm; Weibull shape: 4.0
Total devices N: 50
Stress ratio xi: 0.6667
Weights of low and high means: 3.000, -2.000
Best low-stress fraction: 0.6000
Best whole numbers low, high: 30, 20
Standard deviation of ln life: 0.3206
exp(mean ln life) at high field: 30 s
exp(mean ln life) at low field: 1.21e+04 s
exp(mean ln life) at use field: 1.97e+09 s
Same at use field: 62.4 years
best split 30/20: variance of predicted ln life 0.05140, simulated 0.05136
  variance relative to best: 1.0000
equal split 25/25: variance of predicted ln life 0.05346, simulated 0.05342
  variance relative to best: 1.0400
reversed split 20/30: variance of predicted ln life 0.05997, simulated 0.06007
  variance relative to best: 1.1667
Standard error of predicted ln life, best: 0.2267
Factor in life for one standard error: 1.254
Low fraction if sigma_low = sigma_high/2: 0.4286
Neglected effects (shifts are in ln life at use field):
  power law: true minus predicted 5.57, low fraction 0.5729
  reciprocal field: true minus predicted 14.40, low fraction 0.5510
  thickness scatter assumed: 1.0 %
  spread of ln life with it, low, high: 0.4192, 0.4601
  best low fraction with it: 0.5774
  activation energy assumed: 0.7 eV
  low level 1 K too hot: prediction shift -0.153
  barrier 3.1 eV, tunnelling mass 0.42 m0
  tunnel current low, high: 2.90e-04, 5.02e-02 A/cm2
  device area 1e-04 cm2, series resistance 1000 ohm
  series drop at high field: 5.02 mV
  series drop: prediction shift -0.043
  low-stress test stopped at: 8 h
  expected low-stress survivors then: 4.6e-07 devices
  100 ppm life minus mean ln life: -2.16
```
